# Electronic specific heat of heavily doped silicon: a six-valley free-electron estimate: a program that tests the result

```python
# Result under test: a degenerate electron gas in Nv equal ellipsoidal valleys
# has specific heat C = gamma*T per volume, with
#   gamma = Nv kB^2 md kF / (3 hbar^2),  kF = (3 pi^2 n / Nv)^(1/3),
#   md = (ml mt^2)^(1/3).
# n: electron density; ml, mt: longitudinal and transverse valley masses;
# kF, EF, TF: Fermi wave number, energy, temperature; g: density of states
# of all valleys and both spins. SI units inside, engineering units in print.
# The program also sizes effects left out of the free-electron model.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, entr

hbar, kB, qe, me = const.hbar, const.k, const.e, const.m_e
pi = np.pi

# Rough typical silicon inputs
density = 3.5e24
valleys = 6
ml, mt = 0.92 * me, 0.19 * me
permittivity = 11.7
lattice_constant = 0.543e-9
debye_temperature = 645.0
valley_orbit_splitting = 12e-3 * qe
md = (ml * mt**2) ** (1 / 3)


def fermi_data(n, nv):
    kf = (3 * pi**2 * n / nv) ** (1 / 3)
    ef = (hbar * kf) ** 2 / (2 * md)
    gamma = nv * kB**2 * md * kf / (3 * hbar**2)
    return kf, ef, gamma


def lattice_gas(n, nv, temperature):
    """C/T, entropy and dn/dmu from an explicit sum over k points."""
    kf, ef, _ = fermi_data(n, nv)   # used only to set grid size and scale
    step = 0.025 * kf
    emax = ef + 38 * kB * temperature

    def axis(mass):
        count = int(np.sqrt(2 * mass * emax) / hbar / step) + 2
        return (np.arange(count) + 0.5) * step

    kx, kz = axis(mt), axis(ml)
    energy = 0.5 * hbar**2 * (
        kx[:, None, None]**2 / mt + kx[None, :, None]**2 / mt
        + kz[None, None, :]**2 / ml)
    energy = energy[energy < emax] / ef
    weight = 2 * nv * 8 * step**3 / (2 * pi)**3

    def occupation(temp):
        t = kB * temp / ef
        mu = brentq(lambda m: weight * expit((m - energy) / t).sum() / n - 1,
                    -3.0, 1.5, xtol=1e-13, rtol=1e-13)
        return expit((mu - energy) / t)

    dt = 0.03 * temperature
    u_high = weight * ef * np.dot(occupation(temperature + dt), energy)
    u_low = weight * ef * np.dot(occupation(temperature - dt), energy)
    c_over_t = (u_high - u_low) / (2 * dt * temperature)
    f = occupation(temperature)
    entropy = kB * weight * (entr(f) + entr(1 - f)).sum()
    dn_dmu = weight * (f * (1 - f)).sum() / (kB * temperature)
    return c_over_t, entropy, dn_dmu


kF, EF, gamma = fermi_data(density, valleys)
TF = EF / kB
g = 3 * density / (2 * EF)

# Specific heat, entropy and density of states against the k-point sum
ratios = {}
for T in (4.0, 10.0, 20.0):
    c_over_t, entropy, dn_dmu = lattice_gas(density, valleys, T)
    ratios[T] = c_over_t / gamma
    if T == 4.0:
        t = T / TF
        assert abs(ratios[T] / (1 - 0.3 * pi**2 * t**2) - 1) < 1e-3
        assert abs(entropy / (gamma * T * (1 - 0.1 * pi**2 * t**2)) - 1) < 1e-3
        assert abs(dn_dmu / g - 1) < 3e-3   # thermal shift is of order t^2

# Valley-number dependence against a separate one-valley sum
kF1, EF1, gamma1 = fermi_data(density, 1)
one_valley = lattice_gas(density, 1, 10.0)[0]
t1 = 10.0 * kB / EF1
expected = gamma * 6 ** (-2 / 3) * (1 - 0.3 * pi**2 * t1**2)
assert abs(one_valley / expected - 1) < 2e-3

# Lattice specific heat: low-temperature law against the Debye integral
atoms = 8 / lattice_constant**3
beta = 12 * pi**4 / 5 * atoms * kB / debye_temperature**3
T = 5.0
integral = quad(lambda x: x**4 * np.exp(-x) / np.expm1(-x)**2,
                0, debye_temperature / T, points=[5, 20, 50])[0]
debye_heat = 9 * atoms * kB * (T / debye_temperature)**3 * integral
assert abs(debye_heat / (beta * T**3) - 1) < 1e-6
T_equal = np.sqrt(gamma / beta)

# Fraction of donor spins whose full entropy equals the gas entropy at 1 K
spin_fraction = gamma * 1.0 / (density * kB * np.log(2))

# Donor with a linearly screened potential, isotropic mass md and unmixed
# valleys. This potential screens too much charge: its phase shifts give a
# Friedel sum of about 1.8, not the 1 of a singly charged donor. The phases,
# broadening and mean free path below hold for this potential only and are
# rough sizes for a real donor. Lengths in nm, wave numbers in 1/nm.
coulomb = qe**2 / (4 * pi * const.epsilon_0 * permittivity)
a_star = hbar**2 / (md * coulomb) * 1e9
kappa = np.sqrt(4 * pi * coulomb * g) * 1e-9
k = kF * 1e-9
r_s = (3 / (4 * pi * density)) ** (1 / 3) * 1e9 / a_star
r_end = 35 / kappa


def phase_shift(strength):
    def slope(r, d):
        return (2 * strength * np.exp(-kappa * r) / (a_star * k * r)
                * np.sin(k * r + d)**2)
    sol = solve_ivp(slope, (1e-7, r_end), [0.0], rtol=1e-9, atol=1e-12)
    return sol.y[0, -1]


def radial_equation(r, y):
    potential = -2 * np.exp(-kappa * r) / (a_star * r)
    return [y[1], (potential - k**2) * y[0]]


delta = phase_shift(1.0)
delta_born = np.log(1 + 4 * k**2 / kappa**2) / (2 * k * a_star)
wave = solve_ivp(radial_equation, (1e-7, r_end), [1e-7, 1.0],
                 rtol=1e-9, atol=1e-12).y[:, -1]
delta_wave = np.arctan2(k * wave[0], wave[1]) - k * r_end
assert abs(np.sin(delta - delta_wave)) < 1e-5
# second-order terms are of relative size 0.01 at this strength
assert abs(phase_shift(0.01) / (0.01 * delta_born) - 1) < 0.03

cross_section = 4 * pi * np.sin(delta)**2 / kF**2
broadening = hbar * density * (hbar * kF / md) * cross_section
assert abs(broadening / (16 / pi * EF * np.sin(delta)**2) - 1) < 1e-10
broadening_born = 16 / pi * EF * np.sin(delta_born)**2

# The stated estimate, to its two figures
assert 2.55 < gamma < 2.65

meV = 1e-3 * qe
print("INPUTS (silicon values are rough)")
print(f"donor density                   {density*1e-6:.2e} cm^-3")
print(f"number of valleys               {valleys}")
print(f"longitudinal mass               {ml/me:.3f} m")
print(f"transverse mass                 {mt/me:.3f} m")
print(f"relative permittivity           {permittivity:.1f}")
print(f"lattice constant                {lattice_constant*1e9:.3f} nm")
print(f"Debye temperature               {debye_temperature:.0f} K")
print(f"isolated valley-orbit splitting {valley_orbit_splitting/meV:.0f} meV")
print("FREE-ELECTRON ESTIMATE")
print(f"density-of-states mass/valley   {md/me:.4f} m")
print(f"electrons per valley            {density/valleys*1e-6:.3e} cm^-3")
print(f"Fermi wave number               {k:.4f} nm^-1")
print(f"Fermi energy                    {EF/meV:.3f} meV")
print(f"Fermi temperature               {TF:.2f} K")
print(f"density of states at EF         {g*qe*1e-6:.3e} eV^-1 cm^-3")
print(f"gamma                           {gamma:.3f} J m^-3 K^-2")
print(f"gamma per mole of Si            "
      f"{gamma/atoms*const.N_A*1e6:.2f} uJ mol^-1 K^-2")
print("SIZES OF NEGLECTED EFFECTS")
for T, ratio in ratios.items():
    print(f"C/(gamma T) at {T:4.0f} K           {ratio:.4f}")
print(f"gamma with one valley           {gamma1:.3f} J m^-3 K^-2")
print(f"one-valley / six-valley gamma   {gamma1/gamma:.3f}")
print(f"valley-orbit splitting / EF     {valley_orbit_splitting/EF:.2f}")
print(f"atomic density                  {atoms*1e-6:.3e} cm^-3")
print(f"lattice coefficient beta        {beta:.3f} J m^-3 K^-4")
print(f"lattice term equals gamma T at  {T_equal:.2f} K")
print(f"spin fraction matching S at 1 K {100*spin_fraction:.2f} percent")
print(f"effective Bohr radius           {a_star:.3f} nm")
print(f"interaction parameter r_s       {r_s:.2f}")
print(f"screening length                {1/kappa:.3f} nm")
print(f"kappa / kF                      {kappa/k:.2f}")
print(f"s-wave phase, first order       {delta_born:.3f} rad")
print(f"s-wave phase, full              {delta:.3f} rad")
print(f"broadening, first-order phase   {broadening_born/meV:.2f} meV")
print(f"broadening, full phase          {broadening/meV:.2f} meV")
print(f"full broadening / EF            {broadening/EF:.2f}")
print(f"kF times mean free path         {2*EF/broadening:.2f}")
print("OK")
```

Printed output:

```
INPUTS (silicon values are rough)
donor density                   3.50e+18 cm^-3
number of valleys               6
longitudinal mass               0.920 m
transverse mass                 0.190 m
relative permittivity           11.7
lattice constant                0.543 nm
Debye temperature               645 K
isolated valley-orbit splitting 12 meV
FREE-ELECTRON ESTIMATE
density-of-states mass/valley   0.3214 m
electrons per valley            5.833e+17 cm^-3
Fermi wave number               0.2585 nm^-1
Fermi energy                    7.920 meV
Fermi temperature               91.91 K
density of states at EF         6.629e+20 eV^-1 cm^-3
gamma                           2.595 J m^-3 K^-2
gamma per mole of Si            31.27 uJ mol^-1 K^-2
SIZES OF NEGLECTED EFFECTS
C/(gamma T) at    4 K           0.9943
C/(gamma T) at   10 K           0.9601
C/(gamma T) at   20 K           0.8259
gamma with one valley           0.786 J m^-3 K^-2
one-valley / six-valley gamma   0.303
valley-orbit splitting / EF     1.52
atomic density                  4.997e+22 cm^-3
lattice coefficient beta        0.601 J m^-3 K^-4
lattice term equals gamma T at  2.08 K
spin fraction matching S at 1 K 7.75 percent
effective Bohr radius           1.926 nm
interaction parameter r_s       2.12
screening length                0.988 nm
kappa / kF                      3.92
s-wave phase, first order       0.233 rad
s-wave phase, full              0.437 rad
broadening, first-order phase   2.14 meV
broadening, full phase          7.22 meV
full broadening / EF            0.91
kF times mean free path         2.19
OK
```
